# Disturb at one third of the write voltage under the Merz law: a program that tests the result

```python
"""Disturb of unselected ferroelectric memory cells at one third write voltage.

Result under test: with the Merz law t(E) = t0*exp(Ea/E) and exponent
B = Ea/E_write, the switching-time ratio is
    t(V/3)/t(V) = exp(2*B), which is exp(16) for B = 8.
Symbols: E field, Ea activation field, t0 prefactor, P polarization,
sigma wall energy, h film thickness, v wall speed, n seed density.
The example uses rough parameters in the regime of an AlN film.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.optimize import linprog, minimize_scalar, brentq
from scipy.spatial import cKDTree

rng = np.random.default_rng(12)

# ---------- inputs ----------
B = 8.0                    # Merz exponent at the write voltage
V_write = 10.0             # V
thickness_nm = 10.0
t_write = 100e-6           # s, switching time at the write voltage
pulse = 2 * t_write        # s, length of a write pulse
P_uC = 130.0               # uC/cm2, rough
T_room, T_hot = 300.0, 358.15   # K
E_built = 0.3              # MV/cm
spread = 0.05              # relative standard deviation of Ea
field_power = 0.9          # alternative law exp[(Ea/E)^power]
E_break = 12.0             # MV/cm, rough
mass_ratio = 0.3           # tunnelling mass, rough
target = 0.01              # tolerated disturbed fraction

E_write = V_write / thickness_nm * 10.0   # 1 V/nm = 10 MV/cm
E_dist = E_write / 3
Ea = B * E_write
t0 = t_write * np.exp(-B)


def merz_time(field, activation=Ea):
    return t0 * np.exp(activation / field)


t_dist = merz_time(E_dist)
ratio = np.exp(2 * B)

# ---------- array bias: minimize the largest unselected voltage ----------
# unknowns: unselected word line a, unselected bit line b, bound m
rows = [[0, -1, -1], [0, 1, -1], [1, 0, -1], [-1, 0, -1],
        [1, -1, -1], [-1, 1, -1]]
limits = [-1, 1, 0, 0, 0, 0]
bias = linprog([0, 0, 1], A_ub=rows, b_ub=limits,
               bounds=[(None, None)] * 3)
assert bias.success
assert np.allclose(bias.x, [1 / 3, 2 / 3, 1 / 3], atol=1e-7)

# ---------- nucleus barrier by numerical maximization ----------
P_SI = P_uC * 1e-2                   # C/m2
h_SI = thickness_nm * 1e-9           # m
kT = const.k * T_room


def barrier(sigma, field_MVcm):
    """Return barrier in kT and critical radius in nm."""
    field = field_MVcm * 1e8         # V/m

    def minus_energy(r_nm):
        r = r_nm * 1e-9
        wall = 2 * np.pi * r * h_SI * sigma
        gain = 2 * P_SI * field * np.pi * r**2 * h_SI
        return -(wall - gain) / kT

    best = minimize_scalar(minus_energy, bounds=(0, 1), method="bounded",
                           options={"xatol": 1e-9})
    return -best.fun, best.x


sigma_fit = brentq(lambda s: barrier(s, E_write)[0] - B, 0.005, 0.3,
                   xtol=1e-13)
barrier_w, radius_w = barrier(sigma_fit, E_write)
barrier_d, radius_d = barrier(sigma_fit, E_dist)
sigma_formula = np.sqrt(2 * P_SI * E_write * 1e8 * B * kT
                        / (np.pi * h_SI))
assert abs(sigma_fit / sigma_formula - 1) < 1e-6
r_formula = sigma_formula / (2 * P_SI * E_write * 1e8) * 1e9
assert abs(radius_w / r_formula - 1) < 1e-3
assert abs(np.exp(barrier_d - barrier_w) / ratio - 1) < 1e-5
assert abs(t_dist / t_write / np.exp(barrier_d - barrier_w) - 1) < 1e-5


# ---------- first-passage time of the nucleus radius ----------
def passage_time(b, f):
    """b: barrier in kT at full field; f: field fraction.
    Radius in units of the full-field critical radius, diffusivity 1.
    Reflecting wall at zero radius, absorbing end beyond the barrier."""
    x = np.linspace(0, 2 / f, 60001)
    u = b * (2 * x - f * x**2)
    inner = cumulative_trapezoid(np.exp(-u), x, initial=0)
    return trapezoid(np.exp(u) * inner, x)


passage_ratio = passage_time(B, 1 / 3) / passage_time(B, 1.0)
passage_law = np.sqrt(3) * ratio
error_8 = abs(passage_ratio / passage_law - 1)
ratio_16 = passage_time(2 * B, 1 / 3) / passage_time(2 * B, 1.0)
error_16 = abs(ratio_16 / (np.sqrt(3) * np.exp(4 * B)) - 1)
# the law is the high-barrier limit: corrections are of order 1/(2B)
assert error_8 < 0.08
assert error_16 < 0.6 * error_8

# ---------- growth from random seeds, write and disturb ----------
n_seed = 20000
tree = cKDTree(rng.random((n_seed, 2)), boxsize=1.0)
distance, _ = tree.query(rng.random((200000, 2)))
speed_write = 1 / (t_write * np.sqrt(np.pi * n_seed))
speed_dist = speed_write * np.exp(-(Ea / E_dist - Ea / E_write))
N_pulses = t_dist / pulse * np.sqrt(-np.log(1 - target))
written_sim = np.mean(distance < speed_write * pulse)
disturbed_sim = np.mean(distance < speed_dist * pulse * N_pulses)
written = 1 - np.exp(-(pulse / t_write)**2)
# tolerances: several standard errors of the sampling
assert abs(written_sim - written) < 0.003
assert abs(disturbed_sim - target) < 0.0012


# ---------- spread of activation fields ----------
def mean_fraction(field, time):
    def integrand(g):
        ts = merz_time(field, Ea * (1 + spread * g))
        weight = np.exp(-g * g / 2) / np.sqrt(2 * np.pi)
        return -np.expm1(-(time / ts)**2) * weight
    return quad(integrand, -8, 8, limit=200)[0]


stress = N_pulses * pulse
disturbed_spread = mean_fraction(E_dist, stress)
written_spread = mean_fraction(E_write, pulse)
Ea_sample = Ea * (1 + spread * rng.standard_normal(400000))
for field, time, value in ((E_dist, stress, disturbed_spread),
                           (E_write, pulse, written_spread)):
    sample = -np.expm1(-(time / merz_time(field, Ea_sample))**2)
    assert abs(sample.mean() - value) < 0.002
assert disturbed_spread > target

# ---------- other neglected effects ----------
t_dist_built = merz_time(E_dist + E_built)
ratio_built = t_dist_built / merz_time(E_write + E_built)
Ea_hot = Ea * T_room / T_hot
t_dist_hot = merz_time(E_dist, Ea_hot)
ratio_hot = t_dist_hot / merz_time(E_write, Ea_hot)
ratio_power = np.exp(B * (3**field_power - 1))
E_1ms = brentq(lambda e: np.log(merz_time(e) / 1e-3), 2, 30)


def tunnel_charge(phi_eV):
    """Fowler-Nordheim charge per write pulse in uC/cm2."""
    phi = phi_eV * const.e
    force = const.e * E_write * 1e8
    mass = mass_ratio * const.m_e
    exponent = 4 * np.sqrt(2 * mass) * phi**1.5 / (3 * const.hbar * force)
    # barrier integral in the scaled depth s = x*force/phi
    wkb = quad(lambda s: 2 * np.sqrt(2 * mass * phi * (1 - s))
               / const.hbar * phi / force, 0, 1)[0]
    assert abs(wkb / exponent - 1) < 1e-6
    prefactor = const.e * force**2 / (8 * np.pi * const.h * phi * mass_ratio)
    return prefactor * np.exp(-exponent) * pulse * 100   # C/m2 to uC/cm2


charge_low, charge_high = tunnel_charge(3.0), tunnel_charge(3.5)

# ---------- output ----------
print(f"best unselected word line: {bias.x[0]:.4f} V_write")
print(f"best unselected bit line: {bias.x[1]:.4f} V_write")
print(f"smallest worst disturb: {bias.x[2]:.4f} V_write")
print(f"Merz exponent at write: {B:.1f}")
print(f"Merz exponent at disturb: {Ea / E_dist:.1f}")
print(f"switching-time ratio, third voltage: {ratio:.4e}")
print(f"switching-time ratio, half voltage: {np.exp(B):.1f}")
print(f"write voltage: {V_write:.1f} V")
print(f"disturb voltage: {V_write / 3:.3f} V")
print(f"film thickness: {thickness_nm:.1f} nm")
print(f"write field: {E_write:.2f} MV/cm")
print(f"disturb field: {E_dist:.3f} MV/cm")
print(f"activation field: {Ea:.1f} MV/cm")
print(f"switching time at write: {t_write * 1e6:.1f} us")
print(f"Merz prefactor t0: {t0 * 1e9:.2f} ns")
print(f"switching time at disturb: {t_dist:.1f} s")
print(f"field that switches in 1 ms: {E_1ms:.2f} MV/cm")
print(f"write pulse length: {pulse * 1e6:.1f} us")
print(f"written fraction, formula: {written:.4f}")
print(f"written fraction, simulation: {written_sim:.4f}")
print(f"tolerated disturbed fraction: {target:.4f}")
print(f"pulses to that fraction: {N_pulses:.3e}")
print(f"total disturb time for it: {stress:.1f} s")
print(f"disturbed fraction, simulation: {disturbed_sim:.4f}")
print(f"first-passage ratio, integral: {passage_ratio:.3e}")
print(f"first-passage ratio, sqrt(3) law: {passage_law:.3e}")
print(f"law error at exponent 8: {100 * error_8:.1f} %")
print(f"law error at exponent 16: {100 * error_16:.1f} %")
print(f"polarization (rough): {P_uC:.0f} uC/cm2")
print(f"wall energy of simple nucleus: {sigma_fit * 1e3:.1f} mJ/m2")
print(f"critical radius at write: {radius_w:.4f} nm")
print(f"critical radius at disturb: {radius_d:.4f} nm")
print(f"built-in field: {E_built:.2f} MV/cm")
print(f"ratio with built-in field: {ratio_built:.3e}")
print(f"disturb time with built-in field: {t_dist_built:.1f} s")
print(f"reference temperature: {T_room:.1f} K")
print(f"hot temperature: {T_hot:.2f} K")
print(f"ratio when hot: {ratio_hot:.3e}")
print(f"disturb time when hot: {t_dist_hot:.2f} s")
print(f"relative spread of Ea: {100 * spread:.1f} %")
print(f"disturbed fraction with spread: {disturbed_spread:.4f}")
print(f"written fraction with spread: {written_spread:.4f}")
print(f"alternative field power: {field_power:.2f}")
print(f"ratio with that power: {ratio_power:.3e}")
print(f"breakdown field (rough): {E_break:.1f} MV/cm")
print(f"write field / breakdown field: {E_write / E_break:.3f}")
print(f"tunnelling mass (rough): {mass_ratio:.2f} m_e")
print(f"tunnel charge, 3.0 eV barrier: {charge_low:.3g} uC/cm2")
print(f"tunnel charge, 3.5 eV barrier: {charge_high:.3g} uC/cm2")
print(f"switching charge 2P: {2 * P_uC:.0f} uC/cm2")
print("every check passed")
```

Printed output:

```
best unselected word line: 0.3333 V_write
best unselected bit line: 0.6667 V_write
smallest worst disturb: 0.3333 V_write
Merz exponent at write: 8.0
Merz exponent at disturb: 24.0
switching-time ratio, third voltage: 8.8861e+06
switching-time ratio, half voltage: 2981.0
write voltage: 10.0 V
disturb voltage: 3.333 V
film thickness: 10.0 nm
write field: 10.00 MV/cm
disturb field: 3.333 MV/cm
activation field: 80.0 MV/cm
switching time at write: 100.0 us
Merz prefactor t0: 33.55 ns
switching time at disturb: 888.6 s
field that switches in 1 ms: 7.77 MV/cm
write pulse length: 200.0 us
written fraction, formula: 0.9817
written fraction, simulation: 0.9824
tolerated disturbed fraction: 0.0100
pulses to that fraction: 4.454e+05
total disturb time for it: 89.1 s
disturbed fraction, simulation: 0.0102
first-passage ratio, integral: 1.455e+07
first-passage ratio, sqrt(3) law: 1.539e+07
law error at exponent 8: 5.5 %
law error at exponent 16: 2.3 %
polarization (rough): 130 uC/cm2
wall energy of simple nucleus: 52.4 mJ/m2
critical radius at write: 0.0201 nm
critical radius at disturb: 0.0604 nm
built-in field: 0.30 MV/cm
ratio with built-in field: 1.546e+06
disturb time with built-in field: 122.5 s
reference temperature: 300.0 K
hot temperature: 358.15 K
ratio when hot: 6.615e+05
disturb time when hot: 18.05 s
relative spread of Ea: 5.0 %
disturbed fraction with spread: 0.0714
written fraction with spread: 0.9253
alternative field power: 0.90
ratio with that power: 7.316e+05
breakdown field (rough): 12.0 MV/cm
write field / breakdown field: 0.833
tunnelling mass (rough): 0.30 m_e
tunnel charge, 3.0 eV barrier: 123 uC/cm2
tunnel charge, 3.5 eV barrier: 0.673 uC/cm2
switching charge 2P: 260 uC/cm2
every check passed
```
